# Choosing the Barrier Factor for Tunnelling: Forbes's Formula or Quadrature: a numerical check

```python
"""
Schottky-Nordheim barrier U(x) = phi - F x - 1/(4 eps x), Hartree units.
Result under test: the action G = 2 * integral sqrt(2 m U) dx between the
turning points equals 4 sqrt(2m) phi^1.5 / (3F) * v(f), f = F/(eps phi^2),
and Forbes's w(f) = 1 - f + (f/6) ln f has |w/v - 1| < 0.005 for 0 < f < 1.
phi: zero-field barrier, F: field, eps: relative permittivity outside the
metal, m: tunnelling mass. Also v = (1-f) u, and d = 1/(dG/dphi).
Energies are measured from the Fermi level.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_V_NM = HARTREE_EV / BOHR_NM
KT_300 = sc.k * 300.0 / sc.e / HARTREE_EV


def convergence_factor(f):
    return (1 - math.sqrt(f)) / (1 + math.sqrt(f))


def points_needed(f, tolerance=1e-15):
    mu = max(convergence_factor(f), 1e-12)
    return max(8, math.ceil(math.log(tolerance) / math.log(mu)))


def angle_rule(f, n=None):
    """Midpoint rule in the angle: returns u = v/(1-f) and dv/df."""
    n = n or points_needed(f)
    theta = (np.arange(n) + 0.5) * np.pi / n
    root = np.sqrt(1 + math.sqrt(1 - f) * np.cos(theta))
    u = 3 / (4 * math.sqrt(2)) * np.pi * np.mean(np.sin(theta)**2 / root)
    slope = -3 * math.sqrt(2) / 16 * np.pi * np.mean(1 / root)
    return u, slope


def v_factor(f, n=None):
    return (1 - f) * angle_rule(f, n)[0]


def forbes(f):
    return 1 - f + f * math.log(f) / 6


def bare_action(phi, F, mass=1.0):
    return 4 * math.sqrt(2 * mass) * phi**1.5 / (3 * F)


def action(phi, F, eps=1.0, mass=1.0, n=None):
    f = min(F / (eps * phi**2), 1.0)
    return bare_action(phi, F, mass) * v_factor(f, n)


def decay_width(phi, F, eps=1.0, mass=1.0):
    f = F / (eps * phi**2)
    t = v_factor(f) - 4 / 3 * f * angle_rule(f)[1]
    return F / (2 * math.sqrt(2 * mass * phi) * t)


def sn_barrier(phi, F, eps=1.0):
    return lambda x: phi - F * x - 1 / (4 * eps * x)


def direct_action(barrier, phi, F, eps=1.0, mass=1.0):
    """Roots found numerically, then adaptive quadrature of the raw barrier."""
    peak = 1 / (2 * math.sqrt(eps * F))
    x1 = brentq(barrier, 1e-6 * peak, peak, xtol=1e-13)
    x2 = brentq(barrier, peak, 3 * phi / F, xtol=1e-13)
    integrand = lambda x: math.sqrt(2 * mass * max(barrier(x), 0.0))
    area = quad(integrand, x1, x2, epsabs=1e-10, epsrel=1e-9, limit=300)[0]
    return 2 * area, x1, x2


# Scaled action against direct integration, for a medium with eps and mass
for f in (0.001, 0.02, 0.1, 0.3, 0.7, 0.95):
    phi, eps, mass = 0.2, 4.0, 0.5
    F = f * eps * phi**2
    G_raw, x1, x2 = direct_action(sn_barrier(phi, F, eps), phi, F, eps, mass)
    assert abs(action(phi, F, eps, mass) / G_raw - 1) < 1e-6
    gap_root = math.sqrt(phi**2 - F / eps)
    assert abs(x1 / ((phi - gap_root) / (2 * F)) - 1) < 1e-8
    assert abs(x2 / ((phi + gap_root) / (2 * F)) - 1) < 1e-8

# High-precision integral of the definition
mp.mp.dps = 30
for f in (0.05, 0.3, 0.8):
    ends = sorted(mp.re(r) for r in mp.polyroots([1, -1, mp.mpf(f) / 4],
                                              maxsteps=200, extraprec=100))
    reference = 1.5 * mp.quad(
        lambda s: mp.re(mp.sqrt(1 - s - mp.mpf(f) / (4 * s))), ends)
    assert abs(v_factor(f) - float(reference)) < 1e-11

# Geometric convergence; the n^(-1/2) prefactor is divided out
for f in (0.05, 0.25, 0.6):
    mu = convergence_factor(f)
    n = round(math.log(1e-6) / math.log(mu))
    exact_u = angle_rule(f)[0]
    errors = [abs(angle_rule(f, k)[0] - exact_u) for k in (n, n + 1)]
    measured_mu = errors[1] / errors[0] * math.sqrt((n + 1) / n)
    assert abs(measured_mu / mu - 1) < 0.03
    if f == 0.25:
        rate_result = (measured_mu, mu)

# Derivative, its logarithm at small f, and the slope at f = 1
for f in (0.05, 0.3, 0.8):
    h = 1e-4 * f
    difference = (v_factor(f + h) - v_factor(f - h)) / (2 * h)
    assert abs(difference - angle_rule(f)[1]) < 1e-6
log_coefficient = (angle_rule(1e-5)[1] - angle_rule(1e-6)[1]) / math.log(10)
assert abs(log_coefficient - 3 / 16) < 1e-4
end_slope = -v_factor(1 - 1e-6) / 1e-6
assert abs(end_slope + 3 * math.pi / (8 * math.sqrt(2))) < 1e-5
matched_q = 1 + end_slope

# Bound on every cell from monotonicity of u and W = w/(1-f)
cells = 2000
nodes = (np.arange(cells + 1) / cells)**2
u_nodes = np.array([1.0] + [angle_rule(f)[0] for f in nodes[1:]])
W_nodes = np.array([1.0] + [forbes(f) / (1 - f) for f in nodes[1:-1]]
                   + [5 / 6])
assert abs(angle_rule(1e-8)[0] - 1) < 1e-6
assert np.all(np.diff(u_nodes) < 0) and np.all(np.diff(W_nodes) < 0)
upper_bound = np.max(W_nodes[:-1] / u_nodes[1:]) - 1
lower_bound = np.min(W_nodes[1:] / u_nodes[:-1]) - 1
assert -0.005 < lower_bound and upper_bound < 0.005
relative = W_nodes / u_nodes - 1
absolute = (1 - nodes) * (W_nodes - u_nodes)
i_rel, i_abs = np.argmax(abs(relative)), np.argmax(abs(absolute))


def thermal_factor(phi, F, eps, mass, kT, points=801):
    """Current at kT over current at zero temperature, 1D supply function."""
    width = decay_width(phi, F, eps, mass)
    top = phi - math.sqrt(F / eps)
    below = np.linspace(-25 * width, 0, points)
    above = np.linspace(0, top, points)
    D_below, D_above = [np.exp([-action(phi - E, F, eps, mass) for E in grid])
                        for grid in (below, above)]
    supply = lambda E: kT * np.logaddexp(0, -E / kT)
    warm = (simpson(supply(below) * D_below, x=below)
            + simpson(supply(above) * D_above, x=above))
    return warm / simpson(-below * D_below, x=below)


def transmission(potential, x_left, x_right, depth, F):
    """Outgoing wave at x_right integrated back to a flat band at -depth."""
    k_out = math.sqrt(-2 * potential(x_right))
    start = [1 + 0j, 1j * k_out - F / (2 * k_out**2)]
    wave = solve_ivp(lambda x, y: [y[1], 2 * potential(x) * y[0]],
                     (x_right, x_left), start, method="DOP853",
                     rtol=1e-9, atol=1e-12).y[:, -1]
    k_in = math.sqrt(2 * depth)
    incoming = (wave[0] + wave[1] / (1j * k_in)) / 2
    return k_out / (k_in * abs(incoming)**2)


# Rhodium emitter in vacuum: rough typical inputs
phi_eV, field, depth_eV, radius_nm = 5.0, 5.0, 8.0, 100.0
phi, F, depth = phi_eV / HARTREE_EV, field / FIELD_V_NM, depth_eV / HARTREE_EV
f_rh = F / phi**2
barrier = sn_barrier(phi, F)
G0, G = bare_action(phi, F), action(phi, F)
G_raw, x1, x2 = direct_action(barrier, phi, F)
assert abs(G / G_raw - 1) < 1e-6
n_rh = points_needed(f_rh)
doubling_shift = abs(action(phi, F, n=2 * n_rh) - G)
assert doubling_shift < 1e-10
G_forbes = G0 * forbes(f_rh)
d_rh = decay_width(phi, F)
h = 1e-3 * phi
slope = (direct_action(sn_barrier(phi + h, F), phi + h, F)[0]
         - direct_action(sn_barrier(phi - h, F), phi - h, F)[0]) / (2 * h)
assert abs(slope * d_rh - 1) < 1e-4
heat_rh = thermal_factor(phi, F, 1.0, 1.0, KT_300)
assert abs(thermal_factor(phi, F, 1.0, 1.0, KT_300, 1601) / heat_rh - 1) < 1e-4
G_work = action(phi + 0.1 / HARTREE_EV, F)
R = radius_nm / BOHR_NM
G_tip = direct_action(lambda x: phi - F * x / (1 + x / R) - 1 / (4 * x),
                      phi, F)[0]
near_nm = 0.2
near_part = 2 * quad(lambda x: math.sqrt(2 * max(barrier(x), 0.0)),
                     x1, near_nm / BOHR_NM)[0] / G

# Wave solver: triangular barrier against Airy functions, then image barrier
x_far = 10 / BOHR_NM
D_triangle = transmission(lambda x: phi - F * x, 0.0, x_far, depth, F)
scale = (2 * F)**(1 / 3)
Ai, Aip, Bi, Bip = airy(scale * phi / F)
k_in = math.sqrt(2 * depth)
incoming = (Bi + 1j * Ai - scale * (Bip + 1j * Aip) / (1j * k_in)) / 2
D_airy = scale / math.pi / (k_in * abs(incoming)**2)
assert abs(D_triangle / D_airy - 1) < 1e-4
x_cut = brentq(lambda x: barrier(x) + depth, 1e-3, x1)
D_wave = transmission(barrier, x_cut, x_far, depth, F)
D_far = transmission(barrier, x_cut, 1.5 * x_far, depth, F)
assert abs(D_far / D_wave - 1) < 1e-4

# Wide-gap power Schottky diode in reverse bias: rough round inputs
c_phi_eV, c_field, c_eps, c_mass = 1.2, 2.0, 10.0, 0.4
c_gap_eV, c_eps_fast, c_doping, c_break = 3.2, 7.0, 1e16, 3.0
cphi, cF = c_phi_eV / HARTREE_EV, c_field * 0.1 / FIELD_V_NM
c_gap = c_gap_eV / HARTREE_EV
c_f = cF / (c_eps * cphi**2)
c_barrier = sn_barrier(cphi, cF, c_eps)
cG0, cG = bare_action(cphi, cF, c_mass), action(cphi, cF, c_eps, c_mass)
cG_raw, c_x1, c_x2 = direct_action(c_barrier, cphi, cF, c_eps, c_mass)
assert abs(cG / cG_raw - 1) < 1e-6
c_d = decay_width(cphi, cF, c_eps, c_mass)
c_heat = thermal_factor(cphi, cF, c_eps, c_mass, KT_300)
c_heat_fine = thermal_factor(cphi, cF, c_eps, c_mass, KT_300, 1601)
assert abs(c_heat_fine / c_heat - 1) < 1e-3
cG_band = direct_action(lambda x: c_barrier(x) * (1 - c_barrier(x) / c_gap),
                        cphi, cF, c_eps, c_mass)[0]
cG_fast = action(cphi, cF, c_eps_fast, c_mass)
cG_mass = action(cphi, cF, c_eps, 1.25 * c_mass)
density = c_doping * (BOHR_NM * 1e-7)**3
field_drop = 4 * math.pi * density * c_x2 / c_eps / cF

print("f | v | Forbes w | relative error (%)")
for f in (0.01, 0.05, 0.1, 0.2, 0.3, 0.5, 0.7, 0.9):
    v, w = v_factor(f), forbes(f)
    print(f"{f:.2f} | {v:.6f} | {w:.6f} | {100 * (w / v - 1):+.4f}")
print(f"largest relative error: {100*relative[i_rel]:+.4f} %"
      f" at f = {nodes[i_rel]:.3f}")
print(f"largest absolute error: {absolute[i_abs]:+.6f}"
      f" at f = {nodes[i_abs]:.3f}")
print(f"cell bounds on relative error, {cells} cells:"
      f" {100*lower_bound:+.4f} to {100*upper_bound:+.4f} %")
print(f"convergence factor at f=0.25: measured {rate_result[0]:.4f},"
      f" formula {rate_result[1]:.4f}")
print(f"small-f logarithm coefficient: {log_coefficient:.5f}")
print(f"slope of v at f=1: {end_slope:.5f}; matched q: {matched_q:.5f}")
print("-- Rhodium emitter, rough inputs --")
print(f"work function {phi_eV:.1f} eV, field {field:.1f} V/nm"
      f" = {10*field:.0f} MV/cm")
print(f"f = {f_rh:.5f}, v = {v_factor(f_rh):.6f}, w = {forbes(f_rh):.6f}")
print(f"barrier lowering: {math.sqrt(F)*HARTREE_EV:.4f} eV")
print(f"turning points: {x1*BOHR_NM:.4f} and {x2*BOHR_NM:.4f} nm")
print(f"G without image force: {G0:.4f}; with it: {G:.4f}")
print(f"image force multiplies exp(-G) by {math.exp(G0-G):.1f}")
print(f"quadrature points: {n_rh}; shift of G on doubling:"
      f" {doubling_shift:.1e}")
print(f"Forbes G: {G_forbes:.4f}; error in G: {G_forbes-G:+.4f}")
print(f"Forbes error in exp(-G): {100*(math.exp(G-G_forbes)-1):+.2f} %")
print(f"decay width d: {d_rh*HARTREE_EV:.4f} eV;"
      f" kT at 300 K: {KT_300*HARTREE_EV:.5f} eV")
print(f"current at 300 K / current at 0 K: {heat_rh:.4f}")
print(f"work function +0.1 eV: exp(-G) times {math.exp(G-G_work):.3f}")
print(f"tip radius {radius_nm:.0f} nm: G changes by {G_tip-G:+.4f},"
      f" exp(-G) times {math.exp(G-G_tip):.3f}")
print(f"share of G from x < {near_nm:.1f} nm: {100*near_part:.1f} %")
print(f"band depth {depth_eV:.1f} eV: wave transmission {D_wave:.3e}")
print(f"exp(-G): {math.exp(-G):.3e}; ratio wave/exp(-G):"
      f" {D_wave*math.exp(G):.3f}")
print("-- Wide-gap power Schottky diode, rough inputs --")
print(f"barrier {c_phi_eV:.1f} eV, field {c_field:.1f} MV/cm,"
      f" permittivity {c_eps:.0f}, mass {c_mass:.1f} m_e")
print(f"f = {c_f:.5f}, v = {v_factor(c_f):.6f}, w = {forbes(c_f):.6f}")
print(f"barrier lowering: {math.sqrt(cF/c_eps)*HARTREE_EV:.4f} eV")
print(f"turning points: {c_x1*BOHR_NM:.4f} and {c_x2*BOHR_NM:.4f} nm")
print(f"G without image force: {cG0:.3f}; with it: {cG:.3f};"
      f" exp(-G) times {math.exp(cG0-cG):.2f}")
print(f"Forbes error in exp(-G):"
      f" {100*(math.exp(cG-cG0*forbes(c_f))-1):+.2f} %")
print(f"decay width d: {c_d*HARTREE_EV:.5f} eV; kT/d at 300 K:"
      f" {KT_300/c_d:.3f}")
print(f"current at 300 K / current at 0 K: {c_heat:.2f}")
print(f"two-band dispersion, gap {c_gap_eV:.1f} eV: G = {cG_band:.3f}")
print(f"image permittivity {c_eps_fast:.0f} instead: G = {cG_fast:.3f}")
print(f"mass 25 % larger: G = {cG_mass:.3f}")
print(f"doping {c_doping:.0e} cm^-3: field drop to outer turning point"
      f" {100*field_drop:.3f} %")
print(f"field / rough breakdown field of {c_break:.0f} MV/cm:"
      f" {c_field/c_break:.2f}")
print("no test failed")
```

Printed output:

```
f | v | Forbes w | relative error (%)
0.01 | 0.981682 | 0.982325 | +0.0655
0.05 | 0.923357 | 0.925036 | +0.1817
0.10 | 0.859439 | 0.861624 | +0.2542
0.20 | 0.743988 | 0.746352 | +0.3177
0.30 | 0.637686 | 0.639801 | +0.3318
0.50 | 0.440950 | 0.442238 | +0.2920
0.70 | 0.257856 | 0.258388 | +0.2063
0.90 | 0.084115 | 0.084196 | +0.0961
largest relative error: +0.3318 % at f = 0.295
largest absolute error: +0.002377 at f = 0.176
cell bounds on relative error, 2000 cells: -0.0004 to +0.3421 %
convergence factor at f=0.25: measured 0.3317, formula 0.3333
small-f logarithm coefficient: 0.18750
slope of v at f=1: -0.83304; matched q: 0.16696
-- Rhodium emitter, rough inputs --
work function 5.0 eV, field 5.0 V/nm = 50 MV/cm
f = 0.28799, v = 0.650101, w = 0.652257
barrier lowering: 2.6832 eV
turning points: 0.0781 and 0.9219 nm
G without image force: 15.2743; with it: 9.9299
image force multiplies exp(-G) by 209.4
quadrature points: 29; shift of G on doubling: 3.6e-15
Forbes G: 9.9628; error in G: +0.0329
Forbes error in exp(-G): -3.24 %
decay width d: 0.2081 eV; kT at 300 K: 0.02585 eV
current at 300 K / current at 0 K: 1.0272
work function +0.1 eV: exp(-G) times 0.617
tip radius 100 nm: G changes by +0.1065, exp(-G) times 0.899
share of G from x < 0.2 nm: 15.1 %
band depth 8.0 eV: wave transmission 5.037e-05
exp(-G): 4.870e-05; ratio wave/exp(-G): 1.034
-- Wide-gap power Schottky diode, rough inputs --
barrier 1.2 eV, field 2.0 MV/cm, permittivity 10, mass 0.4 m_e
f = 0.02000, v = 0.965948, w = 0.966961
barrier lowering: 0.1697 eV
turning points: 0.0302 and 5.9698 nm
G without image force: 28.395; with it: 27.429; exp(-G) times 2.63
Forbes error in exp(-G): -2.84 %
decay width d: 0.02799 eV; kT/d at 300 K: 0.923
current at 300 K / current at 0 K: 7.57
two-band dispersion, gap 3.2 eV: G = 24.330
image permittivity 7 instead: G = 27.068
mass 25 % larger: G = 30.666
doping 1e+16 cm^-3: field drop to outer turning point 0.054 %
field / rough breakdown field of 3 MV/cm: 0.67
no test failed
```
